# Thick absorbing layers in calculated reflectance: half-space, recursion and overflow

When a dielectric function from an electronic-structure calculation is carried on to the reflectance of a layered sample, the user must decide how to enter the substrate: with its real thickness, or as a half-space without a back face. A second choice is the algorithm that joins the layers. For a silicon wafer at 405 nm, a plain product of transfer matrices returns no number when the true thickness is entered. A backward recursion for the reflection amplitude returns the correct one, and also shows when the half-space is justified.

## What the setting assumes

The layers \(j=1,\dots,N\) are flat, homogeneous, isotropic and non-magnetic, with a local dielectric response. Medium 0 above them is transparent, and medium \(N+1\) below them is a half-space. The coordinate \(z\) points downwards and the time factor is \(e^{-i\omega t}\). An absorbing medium then has

\[
n_j=n'_j+ik_j,\qquad k_j\ge0,\qquad \varepsilon_j=n_j^2,\qquad \operatorname{Im}\varepsilon_j=2n'_jk_j\ge0 .
\]

This sign must be checked when a calculated spectrum is imported. With the opposite sign the layer amplifies light, and the guarantees below are lost.

Let \(k_0=2\pi/\lambda\), with \(\lambda\) the vacuum wavelength, and let the fields vary along the surface as \(e^{i\kappa k_0x}\). The number \(\kappa\) is the same in all layers; for incidence from air at angle \(\theta\) it is \(\sin\theta\). Magnetic fields are multiplied by the vacuum impedance \(Z_0\), so that they have the units of electric fields.

For s polarization take \(E=E_y\) and \(H=-Z_0H_x\). Faraday's law gives \(E'=ik_0H\) and \(Z_0H_z=\kappa E\), where a prime on a field means \(d/dz\). Putting the latter into Ampère's law gives \(H'=ik_0(n^2-\kappa^2)E\). For p polarization take \(E=E_x\) and \(H=Z_0H_y\). Ampère's law gives \(H'=ik_0n^2E\) and \(E_z=-\kappa H/n^2\); Faraday's law then gives \(E'=ik_0H+i\kappa k_0E_z=ik_0(1-\kappa^2/n^2)H\). Both cases have the form

\[
E'=ik_0aH,\qquad H'=ik_0bE,
\]

with \((a,b)=(1,n^2-\kappa^2)\) for s and \((1-\kappa^2/n^2,n^2)\) for p.

In either case \(ab=n^2-\kappa^2\equiv q^2\), so \(E''=-k_0^2q^2E\) and the solutions are \(e^{\pm ik_0qz}\). The root \(q\) is taken in the first quadrant, so that the downward wave \(e^{ik_0qz}\) does not grow. Inserting this wave into the first field equation gives \(qE=aH\). Its admittance is therefore

\[
\eta=\frac HE=\frac qa=
\begin{cases}q&\text{(s)}\\ n^2/q&\text{(p)}.\end{cases}
\]

The upward wave has \(H/E=-\eta\).

I assume \(\operatorname{Re}\eta_j>0\) in every medium. For s polarization this is evident in an absorber. For p, let \(\varphi=\arg n^2\), with \(0<\varphi<\pi\). Subtracting \(\kappa^2\) cannot reduce this angle, so \(\varphi/2\le\arg q<\pi/2\). Hence \(\varphi-\pi/2<\arg\eta\le\varphi/2\), which lies within the right half-plane. The assumption excludes lossless layers in which the wave is evanescent, and exact grazing.

## Where the large number comes from

Let \(A_j,B_j\) be the downward and upward tangential electric amplitudes at the bottom of medium \(j\), and \(A'_j,B'_j\) those at its top; here the prime marks position. Continuity of \(E\) and \(H\) at the interface \(j|j+1\) reads

\[
A_j+B_j=A'_{j+1}+B'_{j+1},
\]
\[
\eta_j(A_j-B_j)=\eta_{j+1}(A'_{j+1}-B'_{j+1}).
\]

Divide the second equation by \(\eta_j\). Half the sum and half the difference of the two equations then give

\[
\begin{pmatrix}A_j\\B_j\end{pmatrix}
=\frac1{t_j}\begin{pmatrix}1&r_j\\r_j&1\end{pmatrix}
\begin{pmatrix}A'_{j+1}\\B'_{j+1}\end{pmatrix},
\]
\[
r_j=\frac{\eta_j-\eta_{j+1}}{\eta_j+\eta_{j+1}},\qquad
t_j=\frac{2\eta_j}{\eta_j+\eta_{j+1}} .
\]

Across a layer of thickness \(d_j\) the phase is \(\beta_j=k_0q_jd_j\). The downward wave obeys \(A_j=e^{i\beta_j}A'_j\) and the upward wave \(B'_j=e^{i\beta_j}B_j\), so

\[
\begin{pmatrix}A'_j\\B'_j\end{pmatrix}
=\begin{pmatrix}e^{-i\beta_j}&0\\0&e^{i\beta_j}\end{pmatrix}
\begin{pmatrix}A_j\\B_j\end{pmatrix}.
\]

Let \(M\) be the product of all these matrices from top to bottom. No wave rises in the last medium, so \(B_{N+1}=0\) and the stack reflects with amplitude \(B_0/A_0=M_{21}/M_{11}\).

The entry \(e^{-i\beta_j}\) has modulus \(e^{\operatorname{Im}\beta_j}\). It is large because the matrix infers the strong field at the top of an absorber from the weak field at its bottom. Double precision holds numbers up to about \(e^{709.78}\). At normal incidence \(\operatorname{Im}\beta=2\pi kd/\lambda\), so overflow is expected near

\[
d_{\rm over}\simeq\frac{\lambda}{2\pi k}\,709.78 .
\]

Well beyond it neither \(M_{21}\) nor \(M_{11}\) is a finite number, and their ratio is undefined, although the physical reflectance is ordinary.

## The recursion that removes it

The reflectance needs ratios of amplitudes, not the amplitudes themselves. Define

\[
\Gamma_j=\frac{B_j}{A_j},\qquad
X_j=\frac{B'_j}{A'_j}=\frac{e^{i\beta_j}B_j}{e^{-i\beta_j}A_j}=\Gamma_je^{2i\beta_j}.
\]

Dividing the second row of the interface relation by the first cancels \(t_j\); dividing numerator and denominator by \(A'_{j+1}\) leaves

\[
\Gamma_j=\frac{r_j+X_{j+1}}{1+r_jX_{j+1}},\qquad
X_{j+1}=\Gamma_{j+1}e^{2i\beta_{j+1}} .
\]

The calculation starts with \(\Gamma_{N+1}=0\), hence \(X_{N+1}=0\), and works upwards to \(\Gamma_0\). The reflectance is \(R=|\Gamma_0|^2\). The cost is proportional to the number of layers.

The sole exponential is now \(e^{2i\beta}\), whose modulus \(e^{-2\operatorname{Im}\beta}\) is at most 1. In a very thick absorber it underflows to zero. Then \(X=0\) and the interface above returns \(\Gamma=r\), which is the half-space result. The program need not be told which layers are thick.

A matrix method can be repaired in the same way. Write each propagation matrix as \(e^{-i\beta_j}\,\mathrm{diag}(1,e^{2i\beta_j})\) and drop the prefactor, which cancels in \(M_{21}/M_{11}\). This removes only the growth caused by absorption. In the stop band of a long lossless mirror the interface matrices grow by themselves: for quarter-wave layers of index 3.48 and 1.444, both the plain and the rescaled product overflow between 800 and 900 periods, unless the matrix is renormalized after each layer. If the transmitted amplitude is wanted, the prefactors must be kept. The first row of the interface relation gives \(A_j=A'_{j+1}(1+r_jX_{j+1})/t_j\), so

\[
\frac{A_{N+1}}{A_0}=\prod_{j=0}^{N}\frac{t_j\,e^{i\beta_{j+1}}}{1+r_jX_{j+1}},\qquad \beta_{N+1}=0 .
\]

For a thick absorber this should be stored as a sum of logarithms, since the product itself may underflow.

## Why the denominator cannot vanish

The absence of growing exponentials is not enough: \(1+r_jX_{j+1}\) might still be zero. Energy flow excludes this. Apart from a constant factor, the downward energy flux is \(F=\operatorname{Re}(E^*H)\). From the field equations,

\[
\frac{d}{dz}(E^*H)=-ik_0a^*|H|^2+ik_0b|E|^2 ,
\]

and, because \(\operatorname{Re}(-ia^*)=-\operatorname{Im}a\) and \(\operatorname{Re}(ib)=-\operatorname{Im}b\),

\[
\frac{dF}{dz}=-k_0\left(\operatorname{Im}a\,|H|^2+\operatorname{Im}b\,|E|^2\right)\le0 .
\]

For s polarization \(\operatorname{Im}a=0\); for p it is \(\kappa^2\operatorname{Im}(n^2)/|n|^4\ge0\). In both cases \(\operatorname{Im}b=\operatorname{Im}n^2\ge0\). The flux therefore cannot increase downwards. In the last medium it starts at \(\operatorname{Re}\eta_{N+1}|A_{N+1}|^2>0\), so it is positive at every interface. A positive flux requires \(E\ne0\), and the surface admittance \(Y=H/E\) then has \(\operatorname{Re}Y=F/|E|^2>0\).

At the top of layer \(j+1\), \(E=A'_{j+1}(1+X_{j+1})\) and \(H=\eta_{j+1}A'_{j+1}(1-X_{j+1})\). Working upwards, \(A'_{j+1}\) is non-zero, so \(1+X_{j+1}\ne0\). Inserting the definition of \(r_j\),

\[
1+r_jX_{j+1}
=\frac{\eta_j(1+X_{j+1})+\eta_{j+1}(1-X_{j+1})}{\eta_j+\eta_{j+1}}
\]
\[
=(1+X_{j+1})\frac{\eta_j+Y}{\eta_j+\eta_{j+1}}\ne0,
\]

because \(\eta_j\) and \(Y\) both have positive real parts. The expression for \(A_j\) above then shows that \(A_j\ne0\), and the argument passes to the next interface. A vanishing denominator would mean a wave sustained without a source, which a passive stack cannot support under these conditions.

The numerator is treated in the same way, with a minus sign before \(\eta_{j+1}\), and gives

\[
\Gamma_j=\frac{\eta_j-Y}{\eta_j+Y}.
\]

As a function of \(Y\) this is analytic for \(\operatorname{Re}Y\ge0\) and tends to \(-1\) at infinity. By the maximum-modulus principle, its modulus is bounded by its largest value on the imaginary axis. There, with \(Y=iy\),

\[
|\Gamma_j|^2=\frac{1-s}{1+s},\qquad
s=\frac{2y\operatorname{Im}\eta_j}{|\eta_j|^2+y^2}.
\]

Since \(2|y||\eta_j|\le|\eta_j|^2+y^2\), we have \(|s|\le|\operatorname{Im}\eta_j|/|\eta_j|\), and

\[
|\Gamma_j|\le\sqrt{\frac{|\eta_j|+|\operatorname{Im}\eta_j|}{|\eta_j|-|\operatorname{Im}\eta_j|}}
=\frac{|\eta_j|+|\operatorname{Im}\eta_j|}{\operatorname{Re}\eta_j}.
\]

In the transparent incident medium the bound is 1, as energy conservation requires. Inside an absorber \(|\Gamma_j|>1\) is permitted: the two waves interfere in the flux, so \(|\Gamma_j|^2\) is not a fraction of reflected power there. Clipping intermediate amplitudes to 1 would be an error. In 2000 random passive stacks every amplitude obeyed the bound; the largest modulus was 0.9999 in air and 8.1 inside absorbers.

## When a half-space is good enough

Differentiating the recursion with respect to \(X_{j+1}\) gives

\[
\frac{d\Gamma_j}{dX_{j+1}}
=\frac{(1+r_jX_{j+1})-r_j(r_j+X_{j+1})}{(1+r_jX_{j+1})^2}
=\frac{1-r_j^2}{(1+r_jX_{j+1})^2}.
\]

An error in \(\Gamma_{j+1}\) is further multiplied by \(e^{2i\beta_{j+1}}\). A sufficiently thick absorber thus suppresses whatever comes from below, be it a back-face reflection, a wrong substrate index or rounding error.

Let \(G\) be the product of these derivatives and the phase factors of the layers above the wafer, evaluated for a half-space wafer. Let \(r_b\) be the back-face reflection amplitude. To first order in the returning wave, the back face changes the result by

\[
\delta\Gamma_0\simeq G\,r_b\,e^{2i\beta_w},\qquad
|\delta R|\le2|\Gamma_0||\delta\Gamma_0|+|\delta\Gamma_0|^2 .
\]

At normal incidence \(2\operatorname{Im}\beta_w=4\pi kd/\lambda\). The change in \(R\) stays within a chosen \(\tau\) if \(|\delta\Gamma_0|\le\sqrt{|\Gamma_0|^2+\tau}-|\Gamma_0|\), which equals \(\tau/(|\Gamma_0|+\sqrt{|\Gamma_0|^2+\tau})\). With the first-order amplitude above, it is therefore sufficient that

\[
d\ge\frac{\lambda}{4\pi k}\ln\frac{\left(|\Gamma_0|+\sqrt{|\Gamma_0|^2+\tau}\right)|Gr_b|}{\tau}.
\]

For \(|\Gamma_0|^2\gg\tau\) the bracket is simply \(2|\Gamma_0|\). For an antireflecting stack, where \(\Gamma_0\) nearly vanishes, the square root must be kept. At oblique incidence \(k\) is replaced by \(\operatorname{Im}q_w\) of the wafer, and \(\Gamma_0\), \(G\) and \(r_b\) are taken at that angle and polarization.

The length before the logarithm is the intensity decay length. A half-space is therefore justified after a few to some tens of decay lengths, depending on \(\tau\), whereas overflow needs \(2\times709.78\approx1420\) of them.

## A coated silicon wafer at 405 nm

The stack is air, 20 nm TiN, 100 nm SiO2, 775 µm Si, air, at normal incidence. The indices are rough typical values: \(2.1+1.3i\) for TiN, 1.47 for SiO2 and \(5.4+0.3i\) for Si. Here \(\eta=n\).

The Si/air interface gives \(\Gamma=0.6882+0.0146i\) at the bottom of the wafer. There \(\operatorname{Im}\beta=2\pi(0.3)(775000)/405=3607\), so \(X\) at the wafer's top underflows to zero. The oxide bottom then has \(\Gamma=r=-0.5729-0.0187i\).

Crossing the oxide multiplies this by a pure phase, \(2\beta=4\pi(1.47)(100)/405=4.561\), which gives \(X=0.0679+0.5691i\). With \(r=0.2729+0.2648i\) at the TiN/SiO2 interface,

\[
\Gamma_{\rm TiN}=\frac{0.3408+0.8339i}{0.8678+0.1733i}=0.5621+0.8487i .
\]

Its modulus is 1.018, an instance of an amplitude above 1. The bound for TiN is \((2.470+1.3)/2.1=1.80\). The return trip through TiN has \(2\beta=1.303+0.807i\) and leaves \(X=-0.2989+0.3421i\). With \(r=-0.4513-0.2301i\) at the surface,

\[
\Gamma_0=\frac{-0.7503+0.1120i}{1.2136-0.0856i}=-0.6216+0.0485i,
\]

so \(R=0.3864+0.0023=0.389\).

With all else fixed, the matrix product and the recursion agree in all ten printed decimals of \(R\) for wafers of 1, 10 and 100 µm. At 775 µm the product returns "not a number". In these cases its fault is number range, not a gradual loss of accuracy. A matrix product with extended number range confirms the recursion for the full wafer, with an amplitude difference of \(1.4\times10^{-16}\). Direct integration of the field equations at 50°, with the silicon thinned to 300 nm, agrees within \(4.0\times10^{-12}\) for both polarizations.

The overflow estimate is 152.50 µm, and a search finds 152.18 µm. The difference corresponds to an extra factor of about \(e^{1.5}=4.5\) in the product. The layers above the silicon supply a factor of this size: \(1/|t|=1.68\), 0.77 and 2.34 at the three upper interfaces and \(e^{0.40}=1.50\) from TiN give 4.5, and the denominators \(|1+r_jX_{j+1}|=1.22\) and 0.88 from the worked steps above raise this to about 4.9. Closer agreement is not expected, because the real and imaginary parts of a matrix entry overflow separately, so the exact onset depends on its phase. The failure comes and goes between about 152.16 and 152.23 µm, and the search value is one point in this window. Inside the window the product can also return a finite but wrong amplitude.

The back face disappears much earlier. For 1 µm of silicon it changes \(\Gamma_0\) by \(1.42\times10^{-5}\). Since \(2\operatorname{Im}\beta_w=9.308\) there, \(|Gr_b|=1.42\times10^{-5}e^{9.308}\approx0.157\). For \(\tau=10^{-4}\) and a decay length of 107.4 nm, the criterion gives

\[
d\ge107.4\,\ln\frac{2(0.6235)(0.157)}{10^{-4}}\ \text{nm}\approx0.81\ \text{µm}.
\]

Beyond 3.72 µm the change is below the relative rounding of double precision. For the real wafer its size is about \(10^{-3134}\), found both from the first-order formula and from a calculation with enough digits to resolve it. The numerical output lists these values.

## What the real sample changes

A thickness of 775 µm is standard for 300 mm silicon wafers. The TiN index depends on composition and growth, so a single assumed value is a weak input. Raising its real part by 0.1 changes \(R\) by +0.019, about 5% of \(R\); raising its \(k\) by 0.1 changes \(R\) by −0.005. A 2 nm surface oxide of assumed index 2.6 adds 0.004. A uniformly filled, unpolarized focusing cone of numerical aperture 0.1 subtracts 0.001, and 1 nm rms roughness about 0.0004 in a scalar estimate. That estimate leaves out the graded surface layer formed by roughness much finer than the wavelength, whose effect depends strongly on how air and TiN are mixed: about −0.003 with a Bruggeman average, and between −0.0001 and −0.008 for the parallel and series limits. A rise of 0.01 in the real part of the silicon index adds 0.0001; this is only one part of the effect of warming, which also changes \(k\). A 2 nm bandwidth changes \(R\) by about \(10^{-6}\), but with the indices held fixed, so dispersion is left out. These perturbations have assumed sizes and were applied one at a time. Errors in the film thicknesses matter as well: 1 nm more TiN adds 0.008, and 1 nm more oxide adds 0.009. An error of 0.1 in the TiN index alone already makes the second decimal of the reflectance uncertain, and the missing back face has no bearing on that.

## Choosing the setting across a spectrum

The decision depends on \(kd/\lambda\), and \(k\) can fall by orders of magnitude towards an absorption edge. Keep \(\lambda\), \(n'\), \(|\Gamma_0|\) and \(|Gr_b|\) at the example's values and scale \(k\) for the 775 µm wafer. Overflow then needs \(k\gtrsim0.3(152.5/775)=0.059\). The back face changes \(R\) by less than \(10^{-4}\) once \(k\gtrsim0.3(0.814/775)\approx3.2\times10^{-4}\), or \(\operatorname{Im}\varepsilon=2n'k\gtrsim0.0034\).

The threshold must be recalculated at each wavelength. For a bare 775 µm wafer at 1200 nm, below the silicon absorption edge, with \(n'=3.52\), the same criterion gives \(k\gtrsim1.03\times10^{-3}\), or \(\operatorname{Im}\varepsilon\gtrsim0.0073\). Because \(k\) stands in an exponent, such thresholds should not be rounded down.

Such small values matter for calculated spectra. A Lorentzian broadening chosen to smooth a spectrum leaves a tail in \(\operatorname{Im}\varepsilon\) below the absorption edge. If the tail exceeds the threshold at the wavelength considered, the calculation makes a transparent wafer opaque and removes a back-face reflection that the sample would have. The recursion remains finite and gives no warning. Below the physical edge, the result should therefore be repeated with a smaller broadening, or with the unphysical tail removed consistently from the dielectric function. The physical edge need not be the calculated one. Silicon has an indirect gap near 1.1 eV, and a calculation with direct transitions only misses the phonon-assisted absorption above it. At 800 nm the measured \(k\) is about \(5\times10^{-3}\) and the wafer is opaque; setting \(k=0\) there would raise the phase-averaged \(R\) of a bare wafer from 0.33 to 0.49. In that range \(k\) must come from measurement or from a phonon-assisted calculation. Heavy doping also matters: near \(10^{19}\) holes per cm³, free-carrier absorption gives \(k\) of several \(10^{-4}\) at 1200 nm, comparable to the threshold.

Where the wafer does transmit, the finite thickness must be kept, and coherence becomes a separate question. The round-trip phase \(4\pi n'd/\lambda\) changes by \(2\pi\) over \(\delta\lambda\simeq\lambda^2/(2n'd)\) if dispersion is neglected. For the 775 µm wafer at 1200 nm, with \(n'=3.52\), this is 0.26 nm. An instrument with a much coarser resolution does not resolve such fringes; the calculated \(R=|\Gamma_0|^2\), not the amplitude \(\Gamma_0\), should then be averaged over that phase. The average removes the term linear in \(\delta\Gamma_0\) and leaves \(\delta R\simeq|Gr_b|^2e^{-4\operatorname{Im}\beta_w}\). The thresholds above, which hold for resolved fringes, are then more than sufficient: for the bare wafer at 1200 nm the averaged change falls below \(10^{-4}\) already at \(k\approx4.5\times10^{-4}\), or \(\operatorname{Im}\varepsilon\approx0.0032\).

For a passive stack within the stated assumptions, the guidance is as follows.

- Use the backward recursion, or a matrix product with the large exponentials factored out, whenever \(\operatorname{Im}\beta\), summed over all layers, may reach several hundred. For mirrors with many hundreds of high-contrast periods use the recursion even if nothing absorbs.
- Use a half-space if the thickness criterion holds at every wavelength of interest, with the physical \(k\) rather than a broadened tail.
- Otherwise enter the true thickness and the medium behind it, and decide whether the back-face reflection is coherent at the instrument's resolution.
- Check that \(\operatorname{Im}\varepsilon\ge0\) throughout. Small negative values from numerical noise, multiplied by a large thickness, turn the decaying factor \(e^{2i\beta}\) into a growing one.

## Calculated quantities

```
wavelength = 405 nm; photon energy = 3.061 eV
TiN: index (2.1+1.3j), thickness 20 nm
SiO2: index 1.47, thickness 100 nm
Si: index (5.4+0.3j), thickness 775 um
Si intensity decay length = 107.4 nm
Recursion, bottom to top (dimensionless amplitudes):
 Si/air: r = +0.688185 +0.014616i
   X = +0.000000 +0.000000i; Gamma = +0.688185 +0.014616i
 SiO2/Si: r = -0.572867 -0.018652i
   X = +0.000000 -0.000000i; Gamma = -0.572867 -0.018652i
 TiN/SiO2: r = +0.272887 +0.264775i
   X = +0.067884 +0.569136i; Gamma = +0.562128 +0.848671i
 air/TiN: r = -0.451327 -0.230088i
   X = -0.298949 +0.342116i; Gamma = -0.621621 +0.048452i
reflectance of full stack = 0.388761
Si thickness (um), Im beta, R recursion, R direct product:
 1, 4.65, 0.3887782781, 0.3887782781
 10, 46.54, 0.3887605863, 0.3887605863
 100, 465.42, 0.3887605863, 0.3887605863
 775, 3607.01, 0.3887605863, nan
ln(largest double) = 709.78
overflow thickness, estimate = 152.50 um
overflow thickness, found by search = 152.18 um
back face hidden by rounding beyond = 3.72 um
back-face amplitude change at 1 um = 1.421e-05
log10 of that change at 775 um, multiprecision = -3133.82
log10 of that change at 775 um, formula = -3133.82
recursion minus multiprecision, full wafer = 1.4e-16
recursion minus field integration, 50 deg = 4.0e-12
random stacks tested = 2000
largest |Gamma| in air, random stacks = 0.9999
largest |Gamma| inside absorbers = 8.118
Neglected effects, change of reflectance (absolute):
 oxide cap 2 nm, index 2.6: +0.003852
 roughness 1 nm rms, scalar estimate: -0.000374
 focusing cone, numerical aperture 0.1: -0.001245
 bandwidth 2 nm, fixed indices: +1.15e-06
 TiN n raised by 0.1: +0.019097
 TiN k raised by 0.1: -0.005421
 Si n raised by 0.01 (warming): +0.000127
```
